**Two-chamber determination of a radical wall-loss probability**

The program tests $1/\tau=k+sA/V$ and the resulting $\gamma=4s/(\bar v+2s)$, where $\tau$ is the decay time, $k$ the volume-loss rate, $s$ the wall-loss speed, $A/V$ the area-to-volume ratio, $\bar v$ the mean thermal speed and $\gamma$ the loss probability per wall impact. It asserts that the wall law agrees within 1 % with a discretized kinetic equation at $\gamma=0.05$, and that the area-to-volume law holds closely for an L-shaped cross-section with weak wall loss. For cylinders, it compares finite-volume decay rates with the Bessel-mode equations and with the expansion in $s/D$, where $D$ is the diffusion coefficient. An end-to-end test starts from $\gamma=1.000\times10^{-3}$ and recovers $0.9998\times10^{-3}$, while the larger chamber alone, with volume loss ignored, gives $1.100\times10^{-3}$. Random sampling checks the propagated timing errors. For the worked example, the output gives $\gamma=9.52\times10^{-4}$ with a standard error of $0.36\times10^{-4}$. It also shows the failure in the diffusion-limited case: a true $\gamma=1$ appears as 0.10, with a negative intercept.

## Numerical check

```python
"""
Result under test: radicals decaying in two chambers with the same walls obey,
in the surface-limited regime, 1/tau = k + s*A/V.  Therefore
  s = (1/tau1 - 1/tau2) / (A1/V1 - A2/V2),   gamma = 4 s / (vbar + 2 s).
gamma: loss probability per wall impact; s: wall-loss speed; k: volume loss rate;
vbar = sqrt(8 T/(pi M)): mean thermal speed; D: diffusion coefficient;
R, H: radius and height of a cylindrical chamber.  Lengths are in angstrom,
energies in eV, times in seconds, except in tests declared dimensionless.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal, lu_factor, lu_solve
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros, jnp_zeros


def wall_speed(gamma, vbar):
    return gamma * vbar / (4 * (1 - gamma / 2))


def loss_probability(s, vbar):
    return 4 * s / (vbar + 2 * s)


def two_chamber_fit(rate1, rate2, a1, a2):
    """Slope s and intercept k of decay rate against area/volume."""
    s = (rate1 - rate2) / (a1 - a2)
    k = (a1 * rate2 - a2 * rate1) / (a1 - a2)
    return s, k


def slab_root(biot):
    return brentq(lambda x: x * np.sin(x) - biot * np.cos(x),
                  0, np.pi / 2, xtol=1e-14)


def cylinder_mode_rate(R, H, D, s):
    """Wall-loss rate of the lowest diffusion mode from its root equations."""
    x = brentq(lambda q: q * j1(q) - s * R / D * j0(q),
               0, jn_zeros(0, 1)[0], xtol=1e-14)
    y = slab_root(s * H / (2 * D))
    return D * ((x / R)**2 + (2 * y / H)**2)


def finite_volume_rate(length, power, D, s, cells=200):
    """Lowest rate in one coordinate: power 0 is a half slab, 1 is radial."""
    h = length / cells
    face = h * np.arange(cells + 1)
    volume = np.diff(face**(power + 1)) / (power + 1)
    link = D * face[1:-1]**power / h
    diagonal = np.zeros(cells)
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += length**power / (1 / s + h / (2 * D))
    off = -link / np.sqrt(volume[:-1] * volume[1:])
    return eigh_tridiagonal(diagonal / volume, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def finite_volume_cylinder(R, H, D, s):
    return (finite_volume_rate(R, 1, D, s)
            + finite_volume_rate(H / 2, 0, D, s))


def kinetic_slab_rate(gamma, half_width, cells=80, speeds=12):
    """Decay rate from a relaxation-type kinetic equation with diffuse
    re-emission; dimensionless units with T/M = collision rate = D = 1."""
    node, weight = np.polynomial.legendre.leggauss(speeds)
    u = 2.75 * (node + 1)
    g = weight * np.exp(-u**2 / 2)
    g *= 0.5 / g.sum()
    h = half_width / cells
    block = 2 * speeds
    matrix = np.eye(cells * block)
    both = np.concatenate([g, g])
    for i in range(cells):
        start = i * block
        matrix[start:start + block, start:start + block] -= both
        for j in range(speeds):
            outward, inward = start + j, start + speeds + j
            c = u[j] / h
            matrix[outward, outward] += c
            matrix[inward, inward] += c
            # At the midplane, mirror symmetry supplies the outward stream.
            source = inward if i == 0 else outward - block
            matrix[outward, source] -= c
            if i < cells - 1:
                matrix[inward, inward + block] -= c
            else:
                emitted = (1 - gamma) * g * u / np.sum(g * u)
                matrix[inward, start:start + speeds] -= c * emitted
    factors = lu_factor(matrix, overwrite_a=True)
    state = np.ones(cells * block)
    for _ in range(25):
        new = lu_solve(factors, state)
        rate = state.sum() / new.sum()
        state = new / new.max()
    return rate


def l_shape_rate(s, n=30):
    """Lowest rate for an L-shaped section: unit square minus a quarter; D=1."""
    h = 1 / n
    inside = np.ones((n, n), dtype=bool)
    inside[n // 2:, n // 2:] = False
    label = -np.ones((n, n), dtype=int)
    label[inside] = np.arange(inside.sum())
    matrix = np.zeros((inside.sum(), inside.sum()))
    wall_length = 0.0
    for i, j in np.argwhere(inside):
        p = label[i, j]
        for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            a, b = i + di, j + dj
            if 0 <= a < n and 0 <= b < n and inside[a, b]:
                matrix[p, p] += 1 / h**2
                matrix[p, label[a, b]] -= 1 / h**2
            else:
                matrix[p, p] += 1 / (h * (1 / s + h / 2))
                wall_length += h
    area = inside.sum() * h**2
    lowest = eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]
    return lowest, s * wall_length / area


# Inputs of the worked example.
rest_energy = 4.0e10
temperature = 0.03
D = 1.5e19
R = np.array([5.0e8, 15.0e8])
H = np.array([10.0e8, 20.0e8])
tau = np.array([0.160, 0.380])
relative_error = 0.02

hartree = const.physical_constants['Hartree energy in eV'][0]
electron_rest = const.m_e * const.c**2 / const.e
velocity_unit = const.physical_constants['atomic unit of velocity'][0] * 1e10
vbar = velocity_unit * np.sqrt(8 * (temperature / hartree)
                               / (np.pi * rest_energy / electron_rest))
area_per_volume = 2 / R + 2 / H
ell = 1 / area_per_volume
a1, a2 = area_per_volume
rates = 1 / tau
s_fit, k_fit = two_chamber_fit(rates[0], rates[1], a1, a2)
gamma_fit = loss_probability(s_fit, vbar)
gamma_single = loss_probability(ell / tau, vbar)

# Mean speed from the Maxwell speed distribution, in SI units.
mass_si = rest_energy * const.e / const.c**2
thermal = np.sqrt(temperature * const.e / mass_si)
z = np.linspace(0, 12, 20001)
mean_z = np.trapezoid(z**3 * np.exp(-z**2 / 2), z) if hasattr(
    np, 'trapezoid') else np.trapz(z**3 * np.exp(-z**2 / 2), z)
mean_speed = thermal * np.sqrt(2 / np.pi) * mean_z * 1e10
assert abs(mean_speed / vbar - 1) < 1e-6

# Wall law against kinetic theory. The two-term law omits the kinetic wall
# layer and the grid has first-order errors: together below one percent here.
kin_gamma, kin_half = 0.05, 10.0
kin_rate = kinetic_slab_rate(kin_gamma, kin_half)
kin_vbar = np.sqrt(8 / np.pi)
law_rate = (slab_root(wall_speed(kin_gamma, kin_vbar) * kin_half)
            / kin_half)**2
naive_rate = (slab_root(kin_gamma * kin_vbar / 4 * kin_half) / kin_half)**2
assert abs(kin_rate / law_rate - 1) < 0.01
assert kin_rate / naive_rate > 1.01

# Area/volume law and upper bound in a chamber without separable modes.
l_rate, l_limit = l_shape_rate(0.05)
l_rate2, l_limit2 = l_shape_rate(0.10)
l_deficit, l_deficit2 = 1 - l_rate / l_limit, 1 - l_rate2 / l_limit2
assert 0 < l_deficit < 0.05
assert abs(l_deficit2 / l_deficit - 2) < 0.1

# Cylinder modes and their expansion against finite volumes.
g_shape = R / 12 + 2 * H / 45
shift_numbers = []
for i in range(2):
    numerical = finite_volume_cylinder(R[i], H[i], D, s_fit)
    mode = cylinder_mode_rate(R[i], H[i], D, s_fit)
    assert abs(numerical / mode - 1) < 1e-5
    assert numerical < s_fit * area_per_volume[i]
    number = (s_fit * area_per_volume[i] - numerical) * D / s_fit**2
    assert abs(number - (5 / 6 - g_shape[i] * s_fit / D)) < 2e-3
    shift_numbers.append(number)

# End-to-end recovery of a known probability from finite-volume decay rates.
gamma_known, k_known = 0.001, 0.3
s_known = wall_speed(gamma_known, vbar)
synthetic = np.array([k_known + finite_volume_cylinder(R[i], H[i], D, s_known)
                      for i in range(2)])
s_back, k_back = two_chamber_fit(synthetic[0], synthetic[1], a1, a2)
gamma_back = loss_probability(s_back, vbar)
gamma_one = loss_probability(synthetic[1] * ell[1], vbar)
assert abs(gamma_back / gamma_known - 1) < 1e-3
assert gamma_one / gamma_known > 1.05
assert abs(k_back + 5 / 6 * s_back**2 / D - k_known) < 0.01 * k_known

# Inversion of the example's data with the full diffusion modes.
def rate_difference(s):
    return (cylinder_mode_rate(R[0], H[0], D, s)
            - cylinder_mode_rate(R[1], H[1], D, s) - (rates[0] - rates[1]))


s_full = brentq(rate_difference, 0.5 * s_fit, 1.5 * s_fit, rtol=1e-13)
k_full = rates[0] - cylinder_mode_rate(R[0], H[0], D, s_full)
gamma_full = loss_probability(s_full, vbar)
k_shift = 5 / 6 * s_fit**2 / D
k_corrected = k_fit + k_shift
bias_formula = -(s_fit / D)**2 * (g_shape[1] - g_shape[0]) / (a1 - a2)
bias_actual = s_fit / s_full - 1
assert abs(k_corrected / k_full - 1) < 0.01
# The next power of s*R/D limits the agreement of this small bias.
assert abs(bias_actual / bias_formula - 1) < 0.1

# Failure of the two-point formula when diffusion limits the loss.
s_black = wall_speed(1.0, vbar)
black = [finite_volume_cylinder(R[i], H[i], D, s_black) for i in range(2)]
s_bad, k_bad = two_chamber_fit(black[0], black[1], a1, a2)
gamma_bad = loss_probability(s_bad, vbar)
assert gamma_bad < 0.2 and k_bad < 0

# Density differences relax much faster than the measured decay.
relaxation = 1 / (D * np.minimum((jnp_zeros(1, 1)[0] / R)**2,
                                 (np.pi / H)**2))
assert np.all(relaxation < 0.2 * tau)

# Propagation of independent timing errors, checked by sampling.
rate_error = relative_error * rates
s_error = np.hypot(*rate_error) / (a1 - a2)
k_error = np.hypot(a1 * rate_error[1], a2 * rate_error[0]) / (a1 - a2)
gamma_error = s_error * 4 * vbar / (vbar + 2 * s_fit)**2
rng = np.random.default_rng(12)
samples = tau * (1 + relative_error * rng.standard_normal((200000, 2)))
s_draw, k_draw = two_chamber_fit(1 / samples[:, 0], 1 / samples[:, 1], a1, a2)
assert abs(loss_probability(s_draw, vbar).std() / gamma_error - 1) < 0.02
assert abs(k_draw.std() / k_error - 1) < 0.02

print(f"radical rest energy = {rest_energy:.3e} eV")
print(f"gas temperature = {temperature:.3f} eV")
print(f"diffusion coefficient = {D:.3e} angstrom^2/s")
print(f"mean speed = {vbar:.5e} angstrom/s")
for i in range(2):
    print(f"chamber {i+1}: radius = {R[i]:.3e} angstrom")
    print(f"chamber {i+1}: height = {H[i]:.3e} angstrom")
    print(f"chamber {i+1}: V/A = {ell[i]:.5e} angstrom")
    print(f"chamber {i+1}: A/V = {area_per_volume[i]:.5e} 1/angstrom")
    print(f"chamber {i+1}: decay time = {tau[i]:.3f} s")
    print(f"chamber {i+1}: decay rate = {rates[i]:.5f} 1/s")
    print(f"chamber {i+1}: gamma if k=0 = {gamma_single[i]:.5e}")
    print(f"chamber {i+1}: s*R/D = {s_fit*R[i]/D:.4f}")
    print(f"chamber {i+1}: density relaxation = {relaxation[i]:.5f} s")
    print(f"chamber {i+1}: shift*D/s^2 = {shift_numbers[i]:.5f}")
print(f"ratio of decay times = {tau[1]/tau[0]:.4f}")
print(f"ratio of V/A = {ell[1]/ell[0]:.4f}")
print(f"wall-loss speed s = {s_fit:.5e} angstrom/s")
print(f"wall-loss speed s, converted = {s_fit*1e-10:.5f} m/s")
print(f"wall-loss probability gamma = {gamma_fit:.5e}")
print(f"relative timing error = {relative_error:.3f}")
print(f"standard error of gamma = {gamma_error:.2e}")
print(f"fitted intercept = {k_fit:.5f} 1/s")
print(f"standard error of intercept = {k_error:.3f} 1/s")
print(f"diffusion shift of intercept = {k_shift:.5f} 1/s")
print(f"corrected volume loss k = {k_corrected:.5f} 1/s")
print(f"full-mode gamma = {gamma_full:.5e}")
print(f"full-mode k = {k_full:.5f} 1/s")
print(f"relative bias of s, formula = {bias_formula:.3e}")
print(f"relative bias of s, full modes = {bias_actual:.3e}")
print(f"kinetic test: gamma = {kin_gamma:.3f}")
print(f"kinetic rate / wall-law rate = {kin_rate/law_rate:.5f}")
print(f"kinetic rate / rate without 1-gamma/2 = {kin_rate/naive_rate:.5f}")
print(f"L-shape: rate/(s*A/V) = {l_rate/l_limit:.5f}")
print(f"L-shape, doubled s: rate/(s*A/V) = {l_rate2/l_limit2:.5f}")
print(f"recovery test: true gamma = {gamma_known:.5e}")
print(f"recovery test: true k = {k_known:.3f} 1/s")
print(f"recovery test: two-chamber gamma = {gamma_back:.5e}")
print(f"recovery test: chamber 2 alone, k=0 = {gamma_one:.5e}")
print(f"true gamma=1: apparent gamma = {gamma_bad:.4f}")
print(f"true gamma=1, k=0: apparent intercept = {k_bad:.2f} 1/s")
print("success")
```

Printed output:

```
radical rest energy = 4.000e+10 eV
gas temperature = 0.030 eV
diffusion coefficient = 1.500e+19 angstrom^2/s
mean speed = 4.14306e+12 angstrom/s
chamber 1: radius = 5.000e+08 angstrom
chamber 1: height = 1.000e+09 angstrom
chamber 1: V/A = 1.66667e+08 angstrom
chamber 1: A/V = 6.00000e-09 1/angstrom
chamber 1: decay time = 0.160 s
chamber 1: decay rate = 6.25000 1/s
chamber 1: gamma if k=0 = 1.00519e-03
chamber 1: s*R/D = 0.0329
chamber 1: density relaxation = 0.00675 s
chamber 1: shift*D/s^2 = 0.82771
chamber 2: radius = 1.500e+09 angstrom
chamber 2: height = 2.000e+09 angstrom
chamber 2: V/A = 4.28571e+08 angstrom
chamber 2: A/V = 2.33333e-09 1/angstrom
chamber 2: decay time = 0.380 s
chamber 2: decay rate = 2.63158 1/s
chamber 2: gamma if k=0 = 1.08828e-03
chamber 2: s*R/D = 0.0987
chamber 2: density relaxation = 0.04425 s
chamber 2: shift*D/s^2 = 0.81940
ratio of decay times = 2.3750
ratio of V/A = 2.5714
wall-loss speed s = 9.86842e+08 angstrom/s
wall-loss speed s, converted = 0.09868 m/s
wall-loss probability gamma = 9.52312e-04
relative timing error = 0.020
standard error of gamma = 3.57e-05
fitted intercept = 0.32895 1/s
standard error of intercept = 0.117 1/s
diffusion shift of intercept = 0.05410 1/s
corrected volume loss k = 0.38305 1/s
full-mode gamma = 9.52454e-04
full-mode k = 0.38182 1/s
relative bias of s, formula = -1.508e-04
relative bias of s, full modes = -1.491e-04
kinetic test: gamma = 0.050
kinetic rate / wall-law rate = 0.99813
kinetic rate / rate without 1-gamma/2 = 1.02205
L-shape: rate/(s*A/V) = 0.99338
L-shape, doubled s: rate/(s*A/V) = 0.98684
recovery test: true gamma = 1.00000e-03
recovery test: true k = 0.300 1/s
recovery test: two-chamber gamma = 9.99836e-04
recovery test: chamber 2 alone, k=0 = 1.09977e-03
true gamma=1: apparent gamma = 0.1015
true gamma=1, k=0: apparent intercept = -183.87 1/s
success
```
